# False film force from a temperature drop through a silicon wafer: a program that tests the result

```python
"""
Result under test: a temperature drop dT through a free wafer of thickness h
bends it by kappa = alpha*dT/h, which the Stoney relation misreads as a film
force per width F_T = M*alpha*dT*h/6.
alpha: thermal expansion; M: biaxial modulus of the wafer; z: height from the
mid-plane towards the film; in-plane strain = eps0 - kappa*z, so kappa > 0
means a concave film face (tensile film); dT = T(back) - T(film face).
Material data are rough room-temperature values; SI units inside.
"""
import numpy as np
import sympy as sp
from scipy.constants import Stefan_Boltzmann

# Inputs
h, alpha, dT = 500e-6, 2.6e-6, 1.0
c11, c12, c44 = 166e9, 64e9, 80e9
wafer_radius = 0.050
film_h, film_M, film_alpha, film_stress = 100e-9, 115e9, 23e-6, 200e6
conductivity, conductivity_power = 150.0, -1.3
alpha_slope, T_mean = 0.008e-6, 300.0


def biaxial_modulus(axes):
    """Equal in-plane strain, traction-free faces, full cubic stiffness."""
    R, d = np.array(axes, float), np.eye(3)
    R = R / np.linalg.norm(R, axis=1)[:, None]
    C = c12 * np.einsum('ij,kl->ijkl', d, d)
    C += c44 * (np.einsum('ik,jl->ijkl', d, d) + np.einsum('il,jk->ijkl', d, d))
    C += (c11 - c12 - 2*c44) * np.einsum('im,jm,km,lm->ijkl', R, R, R, R)
    basis = []
    for k in range(3):
        e = np.zeros((3, 3))
        e[k, 2] = e[2, k] = 1.0
        basis.append(e)
    stress = lambda e: np.einsum('ijkl,kl->ij', C, e)
    plane = np.diag([1.0, 1.0, 0.0])
    A = np.column_stack([stress(e)[:, 2] for e in basis])
    x = np.linalg.solve(A, -stress(plane)[:, 2])
    s = stress(plane + sum(a*e for a, e in zip(x, basis)))
    assert np.allclose(s[:2, :2], s[0, 0]*np.eye(2), atol=1e-9*s[0, 0])
    return s[0, 0]


M = biaxial_modulus([[1, 0, 0], [0, 1, 0], [0, 0, 1]])
M111 = biaxial_modulus([[1, -1, 0], [1, 1, -2], [1, 1, 1]])
assert np.isclose(M, c11 + c12 - 2*c12**2/c11, rtol=1e-10)
bulk3 = c11 + 2*c12
assert np.isclose(M111, 6*c44*bulk3/(bulk3 + 4*c44), rtol=1e-10)

nodes, weights = np.polynomial.legendre.leggauss(24)


def bend(thick, wafer_free, film_free=0.0, hf=0.0):
    """Solve zero net force and moment for eps0 and kappa.
    wafer_free(z) and film_free are stress-free in-plane strains."""
    s, w = nodes/2, weights/2
    mod, free = np.full(s.size, M), wafer_free(s*thick)
    if hf > 0:
        t = hf/thick
        s = np.r_[s, 0.5 + t*(nodes + 1)/2]
        w = np.r_[w, weights*t/2]
        mod = np.r_[mod, np.full(nodes.size, film_M)]
        free = np.r_[free, np.full(nodes.size, film_free)]
    g = w*mod
    A = np.array([[g.sum(), -(g*s).sum()], [(g*s).sum(), -(g*s*s).sum()]])
    eps0, kh = np.linalg.solve(A, [(g*free).sum(), (g*s*free).sum()])
    return eps0, kh/thick


no_strain = lambda z: 0.0*z

# Three-dimensional stress-free bending field
x, y, z, k = sp.symbols('x y z k', real=True)
pos = (x, y, z)
disp = (-k*x*z, -k*y*z, k*(x**2 + y**2 - z**2)/2)
strain = sp.Matrix(3, 3, lambda i, j:
                   (sp.diff(disp[i], pos[j]) + sp.diff(disp[j], pos[i]))/2)
assert sp.simplify(strain + k*z*sp.eye(3)) == sp.zeros(3)

# False force: match thermal curvature to that of a very thin stressed film
for thick, drop in ((h, dT), (2*h, dT), (h, -0.3)):
    thermal = lambda q: -alpha*drop*q/thick
    eps0, kap = bend(thick, thermal)
    assert np.isclose(kap, alpha*drop/thick, rtol=1e-10)
    zz = nodes*thick/2
    assert np.max(abs(eps0 - kap*zz - thermal(zz))) < 1e-15
    thin = 1e-9
    kap_unit = bend(thick, no_strain, -1/(film_M*thin), thin)[1]
    assert np.isclose(kap/kap_unit, M*alpha*drop*thick/6, rtol=1e-4)

# Only the odd part of a temperature profile bends the wafer
even = lambda q: alpha*(q/h)**2
cubic = lambda q: -alpha*(q/h)**3
assert abs(bend(h, even)[1])*h < 1e-15
q = nodes*h/2
moment_rule = -12/h**3*np.sum(weights*h/2*cubic(q)*q)
assert np.isclose(bend(h, cubic)[1], moment_rule, rtol=1e-10)

kappa = alpha*dT/h
F_T = M*alpha*dT*h/6
assert abs(F_T - 39) < 0.5
bow = kappa*wafer_radius**2/2
sphere_sag = kappa*wafer_radius**2/(1 + np.sqrt(1 - (kappa*wafer_radius)**2))
assert np.isclose(bow, sphere_sag, rtol=1e-6)

# Wafer stresses under a real film of force F_T
e0, kf = bend(h, no_strain, -F_T/(film_M*film_h), film_h)
front, back = M*(e0 - kf*h/2), M*(e0 + kf*h/2)
assert np.isclose(front, -4*F_T/h, rtol=2e-3)
assert np.isclose(back, 2*F_T/h, rtol=2e-3)

# Real film plus temperature drop; film sits at the face temperature
F_true = film_stress*film_h
stoney = lambda curvature: M*h**2*curvature/6
thermal = lambda q: -alpha*dT*q/h
intrinsic = -film_stress/film_M
only_film = stoney(bend(h, no_strain, intrinsic, film_h)[1])
matched = stoney(bend(h, thermal, intrinsic - alpha*dT/2, film_h)[1])
reading = stoney(bend(h, thermal, intrinsic - film_alpha*dT/2, film_h)[1])
thickness_error = only_film/F_true - 1
half = stoney(bend(h, no_strain, 2*intrinsic, film_h/2)[1])/F_true - 1
assert np.isclose(thickness_error/half, 2, rtol=0.01)
assert np.isclose(matched, F_true + F_T, rtol=1e-3)
mismatch = film_M*film_h*(film_alpha - alpha)*dT/2
assert np.isclose(reading - matched, mismatch, rtol=2e-3)

# Temperature-dependent conductivity and expansion inside the drop
p = conductivity_power + 1
T_back, T_front = T_mean + dT/2, T_mean - dT/2


def real_strain(q):
    f = q/h + 0.5
    theta = (T_back**p + f*(T_front**p - T_back**p))**(1/p) - T_mean
    return alpha*theta + alpha_slope*theta**2/2


profile_error = bend(h, real_strain)[1]/kappa - 1
assert abs(profile_error) < 1e-4

# Finite-deflection stiffening: minimise membrane energy over displacement
r, R, E, t, nu, kt = sp.symbols('r R E t nu kt', positive=True)
kc = sp.symbols('kc', positive=True)
a, b, c = sp.symbols('a b c')
u = a*r + b*r**3 + c*r**5
er, et = sp.diff(u, r) + (kc*r)**2/2, sp.expand(u/r)
density = sp.expand((er**2 + et**2 + 2*nu*er*et)*r)
membrane = sp.pi*E*t/(1 - nu**2)*sp.integrate(density, (r, 0, R))
sol = sp.solve([sp.diff(membrane, v) for v in (a, b, c)], (a, b, c), dict=True)[0]
membrane = sp.simplify(membrane.subs(sol))
assert sp.simplify(membrane - sp.pi*E*t*R**6*kc**4/384) == 0
total = membrane + sp.pi*R**2*E*t**3/(12*(1 - nu))*(kc - kt)**2
kt_needed = sp.solve(sp.diff(total, kc), kt)[0]
stiff_formula = (1 - nu)*R**4*kc**2/(16*t**2)
assert sp.simplify(kt_needed/kc - 1 - stiff_formula) == 0
poisson = c12/(c11 + c12)
stiffening = float(stiff_formula.subs(
    {nu: poisson, R: wafer_radius, kc: kappa, t: h}))

# Heat flux and milder cases
flux = conductivity*dT/h
drop_1W = 1e4*h/conductivity
flux_bb = Stefan_Boltzmann*1000.0**4
drop_bb = flux_bb*h/conductivity
per_K = F_T/dT


def show(label, value, unit, fmt='.4g'):
    print(f"{label}: {value:{fmt}} {unit}")


show("Wafer thickness", h*1e6, "um")
show("Wafer expansion", alpha*1e6, "ppm/K")
show("Temperature drop", dT, "K")
show("C11", c11/1e9, "GPa")
show("C12", c12/1e9, "GPa")
show("C44", c44/1e9, "GPa")
show("Biaxial modulus (001)", M/1e9, "GPa", '.1f')
show("Biaxial modulus (111)", M111/1e9, "GPa", '.1f')
show("Thermal curvature", kappa, "1/m")
show("Radius of curvature", 1/kappa, "m", '.1f')
show("Wafer radius", wafer_radius*1e3, "mm")
show("Bow, centre to edge", bow*1e6, "um", '.2f')
show("False film force (001)", F_T, "N/m", '.2f')
show("False film force (111)", F_T*M111/M, "N/m", '.2f')
show("Drop giving 1 N/m error", 1e3/per_K, "mK", '.1f')
show("Wafer stress under equivalent film", front/1e6, "MPa", '.3f')
show("Wafer stress at back, equivalent film", back/1e6, "MPa", '.3f')
show("Film thickness", film_h*1e9, "nm")
show("Film biaxial modulus", film_M/1e9, "GPa")
show("Film expansion", film_alpha*1e6, "ppm/K")
show("True film stress", film_stress/1e6, "MPa")
show("True film force", F_true, "N/m", '.2f')
show("False film stress", F_T/film_h/1e6, "MPa", '.1f')
show("Sum of true and false force", F_true + F_T, "N/m", '.2f')
show("Full bilayer reading, force", reading, "N/m", '.2f')
show("Full bilayer reading, stress", reading/film_h/1e6, "MPa", '.1f')
show("True minus false force (film face hotter)", F_true - F_T, "N/m", '.2f')
show("Wafer conductivity", conductivity, "W/(m K)")
show("Flux needed for the drop", flux/1e4, "W/cm2", '.1f')
show("Drop at 1 W/cm2", drop_1W*1e3, "mK", '.1f')
show("False force at 1 W/cm2", per_K*drop_1W, "N/m", '.2f')
show("Black-body flux at 1000 K", flux_bb/1e4, "W/cm2", '.2f')
show("Drop if all that flux is conducted from face to face", drop_bb*1e3, "mK", '.0f')
show("False force if all that flux is conducted from face to face", per_K*drop_bb, "N/m", '.2f')
show("Orientation effect, (111) vs (001)", 100*(M111/M - 1), "%", '.1f')
show("Expansion slope", alpha_slope*1e6, "ppm/K^2")
show("Expansion effect of 10 K higher mean, same drop", 100*alpha_slope*10/alpha, "%", '.1f')
show("Finite film thickness effect", 100*thickness_error, "%", '.3f')
show("Film thermal mismatch force", mismatch, "N/m", '.3f')
show("Conductivity exponent", conductivity_power, "(power of T)")
show("Nonlinear profile effect", 100*profile_error, "%", '.1e')
show("Poisson ratio for stiffening", poisson, "(no unit)", '.3f')
show("Finite deflection effect", 100*stiffening, "%", '.1e')
print("checks complete")
```

Printed output:

```
Wafer thickness: 500 um
Wafer expansion: 2.6 ppm/K
Temperature drop: 1 K
C11: 166 GPa
C12: 64 GPa
C44: 80 GPa
Biaxial modulus (001): 180.7 GPa
Biaxial modulus (111): 229.8 GPa
Thermal curvature: 0.0052 1/m
Radius of curvature: 192.3 m
Wafer radius: 50 mm
Bow, centre to edge: 6.50 um
False film force (001): 39.14 N/m
False film force (111): 49.80 N/m
Drop giving 1 N/m error: 25.5 mK
Wafer stress under equivalent film: -0.313 MPa
Wafer stress at back, equivalent film: 0.157 MPa
Film thickness: 100 nm
Film biaxial modulus: 115 GPa
Film expansion: 23 ppm/K
True film stress: 200 MPa
True film force: 20.00 N/m
False film stress: 391.4 MPa
Sum of true and false force: 59.14 N/m
Full bilayer reading, force: 59.25 N/m
Full bilayer reading, stress: 592.5 MPa
True minus false force (film face hotter): -19.14 N/m
Wafer conductivity: 150 W/(m K)
Flux needed for the drop: 30.0 W/cm2
Drop at 1 W/cm2: 33.3 mK
False force at 1 W/cm2: 1.30 N/m
Black-body flux at 1000 K: 5.67 W/cm2
Drop if all that flux is conducted from face to face: 189 mK
False force if all that flux is conducted from face to face: 7.40 N/m
Orientation effect, (111) vs (001): 27.2 %
Expansion slope: 0.008 ppm/K^2
Expansion effect of 10 K higher mean, same drop: 3.1 %
Finite film thickness effect: -0.031 %
Film thermal mismatch force: 0.117 N/m
Conductivity exponent: -1.3 (power of T)
Nonlinear profile effect: -1.1e-04 %
Poisson ratio for stiffening: 0.278 (no unit)
Finite deflection effect: 3.0e-03 %
checks complete
```
